# Why an even-transmission nanocontact has zero thermopower but conducts heat: a numerical check

```python
# Result under test: a contact whose transmission is even about the chemical
# potential has zero linear thermopower S but a positive electronic heat
# conductance kappa at zero electric current.
# Energies are in eV, measured from the mean chemical potential.
# K_n = integral of transmission * energy^n * (-df/dE);
# G = (2e^2/h) K_0; S = -K_1/(e T K_0);
# kappa = (2/(h T)) (K_2 - K_1^2/K_0).
# width = half width at half maximum of the resonant transmission.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e                 # eV/K, also V/K for k_B/e
GQ = 2 * const.e**2 / const.h          # siemens


def integrate(func, low, high, marks=()):
    points = sorted({p for p in marks if low < p < high})
    return quad(func, low, high, points=points or None,
                epsabs=1e-13, epsrel=1e-10, limit=500)[0]


def moment(trans, power, temp, marks=(0.0,)):
    kt = KB * temp

    def integrand(en):
        return trans(en) * en**power / (4 * kt * np.cosh(en / (2 * kt))**2)
    # The unequal limits keep parity from being imposed by the grid.
    return integrate(integrand, -40 * kt, 45 * kt,
                     tuple(marks) + (-4 * kt, 4 * kt))


def coefficients(trans, temp, marks=(0.0,)):
    k0, k1, k2 = [moment(trans, n, temp, marks) for n in range(3)]
    return GQ * k0, -k1 / (temp * k0), GQ * (k2 - k1**2 / k0) / temp


def flow(trans, power, t_left, t_right, dmu=0.0, ref=0.0, part=0):
    # Left-to-right flow; power 0 gives e*N in A, power 1 gives heat in W.
    # part = +1 or -1 keeps only energies above or below zero.
    kl, kr = KB * t_left, KB * t_right
    top = max(kl, kr)
    low = 0.0 if part > 0 else -40 * top - abs(dmu)
    high = 0.0 if part < 0 else 45 * top + abs(dmu)

    def integrand(en):
        diff = expit(-(en - dmu / 2) / kl) - expit(-(en + dmu / 2) / kr)
        return trans(en) * (en - ref)**power * diff
    return GQ * integrate(integrand, low, high,
                          (-4 * top, -0.05, 0.0, 0.05, 4 * top))


def lorentzian(width, center=0.0):
    return lambda en: width**2 / ((en - center)**2 + width**2)


def open_circuit(trans, t_left, t_right):
    return brentq(lambda d: flow(trans, 0, t_left, t_right, d),
                  -0.05, 0.06, xtol=1e-14)


# ---- Worked contact -------------------------------------------------------
temp, width, offset = 300.0, 0.10, 0.020
t_hot, t_cold = 305.0, 295.0
kt = KB * temp
even = lorentzian(width)
shifted = lorentzian(width, offset)
k0, k1, k2 = [moment(even, n, temp) for n in range(3)]
g_even, s_even, kap_even = coefficients(even, temp)
g_off, s_off, kap_off = coefficients(shifted, temp, (0.0, offset))
assert abs(s_even) < 1e-12 and kap_even > 0
assert abs(k2 / (width**2 * (1 - k0)) - 1) < 1e-7

# Full Fermi functions against the linear coefficients.
dmu_off = open_circuit(shifted, 300.5, 299.5)
q_off = flow(shifted, 1, 300.5, 299.5, dmu_off)
assert abs(dmu_off / s_off - 1) < 1e-3
assert abs(q_off / kap_off - 1) < 1e-3
q_even = flow(even, 1, t_hot, t_cold)
assert abs(q_even / (kap_even * (t_hot - t_cold)) - 1) < 2e-3

# Opposed particle flows and additive heat flows.
n_up, n_down = [flow(even, 0, t_hot, t_cold, part=p) for p in (1, -1)]
q_up, q_down = [flow(even, 1, t_hot, t_cold, part=p) for p in (1, -1)]
assert n_up > 0 > n_down and abs(n_up + n_down) < 1e-6 * n_up
assert q_up > 0 and abs(q_up / q_down - 1) < 1e-6

# A large temperature difference.
v_large = open_circuit(even, 600.0, 300.0)
q_large = flow(even, 1, 600.0, 300.0)
assert abs(v_large) < 1e-9 and q_large > 0
v_large_off = open_circuit(shifted, 600.0, 300.0)
assert abs(v_large_off) > 1e-4

# ---- Limits and contrasts -------------------------------------------------
def lorenz(trans, marks=(0.0,)):
    cond, _, kap = coefficients(trans, temp, marks)
    return kap / (cond * temp * KB**2)


flat_ratio = lorenz(lambda en: 1.0)
assert abs(flat_ratio / (np.pi**2 / 3) - 1) < 1e-7
assert abs(lorenz(lorentzian(100 * kt)) / (np.pi**2 / 3) - 1) < 3e-3
thin = 1e-3 * kt
thin_marks = [s * m * thin for s in (-1, 1) for m in (1, 10, 100)] + [0.0]
thin_ratio = lorenz(lorentzian(thin), thin_marks)
assert abs(thin_ratio / (4 * thin / (np.pi * kt)) - 1) < 3e-3
s_step = coefficients(lambda en: float(en > 0), temp)[1]
assert abs(s_step / (-2 * np.log(2) * KB) - 1) < 1e-7

# Sensitivity to a level offset: derivative formula and finite difference.
dk1 = moment(lambda en: 2 * en**2 * width**2 / (en**2 + width**2)**2,
             0, temp)
slope = -dk1 / (temp * k0)
step = 1e-3
s_plus = coefficients(lorentzian(width, step), temp)[1]
s_minus = coefficients(lorentzian(width, -step), temp)[1]
assert abs((s_plus - s_minus) / (2 * step) / slope - 1) < 2e-3

# An uneven transmission can have zero S at a single temperature.
balance = (moment(lambda en: np.tanh(en / kt), 1, temp)
           / moment(lambda en: np.tanh(en / (4 * kt)), 1, temp))


def uneven(en):
    return 0.5 + 0.25 * (np.tanh(en / kt)
                         - balance * np.tanh(en / (4 * kt)))


sample = uneven(np.linspace(-60 * kt, 60 * kt, 2001))
s_un300 = coefficients(uneven, 300.0)[1]
s_un600 = coefficients(uneven, 600.0)[1]
assert 0 < sample.min() and sample.max() < 1
assert abs(s_un300) < 1e-10 and abs(s_un600) > 1e-7

# ---- Level between two chains --------------------------------------------
hop = 2.5                              # chain hopping in eV
g_link = width / 2                     # (link hopping)^2 / chain hopping


def chain(en, level=0.0):
    broad = 2 * g_link * np.sqrt(1 - (en / (2 * hop))**2)
    return broad**2 / ((en * (1 - g_link / hop) - level)**2 + broad**2)


def chain_green(en, level):
    # Surface Green function by repeated elimination of alternate sites.
    z = en + 1e-7j
    surface, bulk, link = 0j, 0j, hop + 0j
    for _ in range(45):
        pair = link**2 / (z - bulk)
        surface, bulk, link = surface + pair, bulk + 2 * pair, pair
    sigma = g_link * hop / (z - surface)
    green = 1 / (z - level - 2 * sigma)
    return (2 * sigma.imag)**2 * abs(green)**2


for en in (-1.37, -0.113, 0.047, 0.271, 2.19):
    for level in (0.0, 0.15):
        assert abs(chain_green(en, level) - chain(en, level)) < 1e-5
g_chain, s_chain, kap_chain = coefficients(chain, temp)
assert abs(s_chain) < 1e-12

# ---- Read bias and neglected effects -------------------------------------
bias = 0.10
i_read = flow(even, 0, temp, temp, bias)
heat_right = flow(even, 1, temp, temp, bias, ref=-bias / 2)
heat_left = -flow(even, 1, temp, temp, bias, ref=bias / 2)
assert abs(heat_left / heat_right - 1) < 1e-6
assert abs((heat_left + heat_right) / (i_read * bias) - 1) < 1e-6

eps_r, radius = 20.0, 0.5e-9           # rough oxide permittivity, level size
charging = const.e / (4 * np.pi * const.epsilon_0 * eps_r * radius)
delay = const.hbar / (width * const.e)
t_inel = 50e-15                        # rough inelastic time
s_lead = 5e-6                          # rough metal thermopower
gap, side, k_oxide = 5e-9, 10e-9, 1.0  # m, m, W/(m K), rough
bypass = k_oxide * side**2 / gap
barrier, mass_ratio, k_fermi = 2.0, 0.2, 12e9   # eV, 1, 1/m, rough
decay = np.sqrt(2 * mass_ratio * const.m_e * barrier * const.e) / const.hbar
modes = side**2 * k_fermi**2 / (4 * np.pi)
leak = modes * np.exp(-2 * decay * gap)
g_use, s_use, kap_use = coefficients(even, 358.0)
assert abs(s_use) < 1e-12


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


def show_zero(label, value, unit):
    print(f"{label}: {abs(value):.6f} {unit}")


show("temperature", temp, "K")
show("thermal energy kT", 1e3 * kt, "meV")
show("resonance half width", width, "eV")
show("conductance quantum 2e2/h", 1e6 * GQ, "uS")
show("K0", k0, "(no unit)")
show_zero("magnitude of K1", 1e3 * k1, "meV")
show("K2", 1e6 * k2, "meV^2")
show("G, even", 1e6 * g_even, "uS")
show_zero("magnitude of S, even", 1e6 * s_even, "uV/K")
show("kappa, even", 1e9 * kap_even, "nW/K")
show("kappa/(G T), even", lorenz(even), "(kB/e)^2")
show("kappa/(G T), flat", flat_ratio, "(kB/e)^2")
show("kappa/(G T), width 0.001 kT", thin_ratio, "(kB/e)^2")
show("hot reservoir", t_hot, "K")
show("cold reservoir", t_cold, "K")
show("e*N above mu, hot to cold", 1e9 * n_up, "nA")
show("e*N below mu, hot to cold", 1e9 * n_down, "nA")
show("heat flow from above mu", 1e9 * q_up, "nW")
show("heat flow from below mu", 1e9 * q_down, "nW")
show("total heat flow", 1e9 * q_even, "nW")
show("level offset", 1e3 * offset, "meV")
show("G, offset level", 1e6 * g_off, "uS")
show("S, offset level", 1e6 * s_off, "uV/K")
show("kappa, offset level", 1e9 * kap_off, "nW/K")
show("slope of S with offset", 1e3 * slope, "uV/K per meV")
show("S, step opening at mu", 1e6 * s_step, "uV/K")
show_zero("600/300 K open voltage, even", 1e3 * v_large, "mV")
show("600/300 K heat flow, even", 1e9 * q_large, "nW")
show("600/300 K dmu/e, offset level", 1e3 * v_large_off, "mV")
show_zero("uneven case, S at 300 K", 1e6 * s_un300, "uV/K")
show("uneven case, S at 600 K", 1e6 * s_un600, "uV/K")
show("G at 358 K", 1e6 * g_use, "uS")
show("kappa at 358 K", 1e9 * kap_use, "nW/K")
show("chain hopping", hop, "eV")
show("finite band, change of G", 100 * (g_chain / g_even - 1), "%", 2)
show("finite band, change of kappa",
     100 * (kap_chain / kap_even - 1), "%", 2)
show("rough relative permittivity", eps_r, "(no unit)")
show("rough level radius", 1e9 * radius, "nm")
show("charging energy, static permittivity", charging, "eV", 2)
show("charging energy/(pi width)", charging / (np.pi * width), "", 2)
show("resonance delay", 1e15 * delay, "fs", 2)
show("rough inelastic time", 1e15 * t_inel, "fs", 2)
show("rough lead thermopower", 1e6 * s_lead, "uV/K", 1)
show("offset giving that S", 1e3 * s_lead / abs(slope), "meV", 2)
show("oxide gap", 1e9 * gap, "nm")
show("oxide side length", 1e9 * side, "nm")
show("rough oxide conductivity", k_oxide, "W/(m K)")
show("oxide heat bypass, no interface resistance", 1e9 * bypass, "nW/K", 2)
show("bypass/kappa", bypass / kap_even, "(no unit)", 2)
show("read bias", bias, "V")
show("read current", 1e6 * i_read, "uA")
show("Joule heat to each side", 1e9 * heat_left, "nW")
show("read field", bias / gap / 1e8, "MV/cm", 2)
show("rough oxide barrier", barrier, "eV")
show("rough tunnelling mass", mass_ratio, "electron masses")
show("rough electrode Fermi wavenumber", k_fermi / 1e9, "1/nm")
show("oxide tunnelling, G/(2e2/h)", leak, "(no unit)", 1)
print("done: every assertion held")
```

Running it gives:

```
temperature: 300 K
thermal energy kT: 25.85 meV
resonance half width: 0.1 eV
conductance quantum 2e2/h: 77.48 uS
K0: 0.8648 (no unit)
magnitude of K1: 0.000000 meV
K2: 1352 meV^2
G, even: 67.01 uS
magnitude of S, even: 0.000000 uV/K
kappa, even: 0.3492 nW/K
kappa/(G T), even: 2.339 (kB/e)^2
kappa/(G T), flat: 3.29 (kB/e)^2
kappa/(G T), width 0.001 kT: 0.001273 (kB/e)^2
hot reservoir: 305 K
cold reservoir: 295 K
e*N above mu, hot to cold: 34.01 nA
e*N below mu, hot to cold: -34.01 nA
heat flow from above mu: 1.746 nW
heat flow from below mu: 1.746 nW
total heat flow: 3.492 nW
level offset: 20 meV
G, offset level: 65.49 uS
S, offset level: -14.15 uV/K
kappa, offset level: 0.3456 nW/K
slope of S with offset: -0.7144 uV/K per meV
S, step opening at mu: -119.5 uV/K
600/300 K open voltage, even: 0.000000 mV
600/300 K heat flow, even: 114.3 nW
600/300 K dmu/e, offset level: -4.268 mV
uneven case, S at 300 K: 0.000000 uV/K
uneven case, S at 600 K: 21.13 uV/K
G at 358 K: 64.26 uS
kappa at 358 K: 0.3694 nW/K
chain hopping: 2.5 eV
finite band, change of G: 0.43 %
finite band, change of kappa: 1.3 %
rough relative permittivity: 20 (no unit)
rough level radius: 0.5 nm
charging energy, static permittivity: 0.14 eV
charging energy/(pi width): 0.46 
resonance delay: 6.6 fs
rough inelastic time: 50 fs
rough lead thermopower: 5 uV/K
offset giving that S: 7 meV
oxide gap: 5 nm
oxide side length: 10 nm
rough oxide conductivity: 1 W/(m K)
oxide heat bypass, no interface resistance: 20 nW/K
bypass/kappa: 57 (no unit)
read bias: 0.1 V
read current: 6.4 uA
Joule heat to each side: 320 nW
read field: 0.2 MV/cm
rough oxide barrier: 2 eV
rough tunnelling mass: 0.2 electron masses
rough electrode Fermi wavenumber: 12 1/nm
oxide tunnelling, G/(2e2/h): 1e-11 (no unit)
done: every assertion held
```
